\section{Maximum power conversion efficiency}

Above threshold, the power conversion efficiency of a diode laser is governed by two opposing trends. The threshold current takes a smaller share of the total current as the drive rises, while the series resistance takes a larger share of the voltage. The current at which the two balance, and the efficiency reached there, follow in closed form from a linear light--current and a linear voltage--current characteristic.

\subsection{Premises and conventions}

The laser runs in steady state at a constant current $I$ above its threshold current $I_{\mathrm{th}}>0$. Let $P$ be the collected optical power and $V$ the voltage at the terminals. The premises are
\begin{equation}
P=\eta_d\,\frac{h\nu}{q}\,(I-I_{\mathrm{th}}),\qquad
V=V_0+I R_s,\qquad I>I_{\mathrm{th}} .
\label{eq:premises}
\end{equation}
Here $q>0$ is the elementary charge and $h\nu=hc/\lambda$ is the photon energy at the vacuum wavelength $\lambda$. The external differential quantum efficiency $\eta_d>0$ is the number of additional collected photons per additional injected electron. The voltage $V_0>0$ is the intercept of the straight line $V(I)$ at $I=0$, and $R_s>0$ is its slope. The parameters $\eta_d$, $\nu$, $I_{\mathrm{th}}$, $V_0$ and $R_s$ are taken as independent of $I$.

The power conversion efficiency is the collected optical power divided by the electrical input power,
\begin{equation}
\eta(I)=\frac{P}{IV}
=\eta_d\,\frac{h\nu}{q}\,\frac{I-I_{\mathrm{th}}}{I\,(V_0+I R_s)} .
\label{eq:eta}
\end{equation}

\subsection{Dimensionless form}

Measure the current above threshold in units of the threshold current, and compare $V_0$ with the ohmic voltage at threshold:
\begin{equation}
w=\frac{I-I_{\mathrm{th}}}{I_{\mathrm{th}}}>0,\qquad
x=\frac{V_0}{I_{\mathrm{th}}R_s}>0 .
\label{eq:scaled}
\end{equation}
Then $I=I_{\mathrm{th}}(1+w)$, and the terminal voltage becomes
\begin{equation}
V=V_0+I_{\mathrm{th}}R_s(1+w)
=V_0\left(1+\frac{1+w}{x}\right)
=\frac{V_0}{x}\,(x+1+w) .
\end{equation}
Substitution into Eq.~(\ref{eq:eta}) cancels one factor $I_{\mathrm{th}}$ and gives
\begin{equation}
\eta=\eta_d\,\frac{h\nu}{qV_0}\;\frac{x\,w}{(1+w)(x+1+w)} .
\label{eq:etaw}
\end{equation}
For given device parameters the factors in front of the $w$-dependent fraction are positive constants. Maximizing $\eta$ is therefore the same as minimizing
\begin{equation}
g(w)=\frac{(1+w)(x+1+w)}{w},\qquad w>0 .
\label{eq:g}
\end{equation}

\subsection{The optimum current}

Define $s=\sqrt{1+x}$, so that $s>1$ and $x+1=s^2$. Expanding the product in Eq.~(\ref{eq:g}) gives
\begin{equation}
g(w)=\frac{s^2+w+s^2w+w^2}{w}
=w+\frac{s^2}{w}+1+s^2 .
\end{equation}
The first two terms are completed to a square,
\begin{equation}
w+\frac{s^2}{w}=\frac{w^2-2sw+s^2}{w}+2s=\frac{(w-s)^2}{w}+2s ,
\end{equation}
and the remaining constants combine as $1+2s+s^2=(1+s)^2$. Hence
\begin{equation}
g(w)=(1+s)^2+\frac{(w-s)^2}{w} .
\label{eq:square}
\end{equation}
Since $w>0$, the last term is non-negative, and it vanishes if and only if $w=s$. The point $w=s$ is thus the unique global minimum of $g$ and the unique global maximum of $\eta$ above threshold. No second-derivative test or endpoint comparison is needed. Returning to the current, one finds
\begin{equation}
I_{\mathrm{opt}}=I_{\mathrm{th}}\left(1+\sqrt{1+x}\right)
=I_{\mathrm{th}}+\sqrt{I_{\mathrm{th}}^2+\frac{V_0I_{\mathrm{th}}}{R_s}} .
\label{eq:Iopt}
\end{equation}

\subsection{The maximum efficiency}

Equation~(\ref{eq:etaw}) reads $\eta=\eta_d\,(h\nu/qV_0)\,x/g(w)$, and the minimum value of $g$ is $(1+s)^2$. Therefore
\begin{equation}
\boxed{\;
\eta_{\max}=\eta_d\,\frac{h\nu}{qV_0}\,
\frac{x}{\left(1+\sqrt{1+x}\right)^2},
\qquad x=\frac{V_0}{I_{\mathrm{th}}R_s}\;}
\label{eq:etamax}
\end{equation}
Because $x=s^2-1=(s-1)(s+1)$, an equivalent form is
\begin{equation}
\eta_{\max}=\eta_d\,\frac{h\nu}{qV_0}\,\frac{s-1}{s+1} .
\label{eq:short}
\end{equation}

This form separates into the two competing losses. At $w=s$ the fraction of the current that exceeds threshold is
\begin{equation}
\frac{I_{\mathrm{opt}}-I_{\mathrm{th}}}{I_{\mathrm{opt}}}=\frac{s}{1+s},
\end{equation}
while the fraction of the terminal voltage that is not ohmic is
\begin{equation}
\frac{V_0}{V_0+I_{\mathrm{opt}}R_s}=\frac{x}{x+1+s}
=\frac{(s-1)(s+1)}{s(s+1)}=\frac{s-1}{s} .
\end{equation}
Their product is $(s-1)/(s+1)$, as in Eq.~(\ref{eq:short}). At the optimum the threshold current is a fraction $1/(1+s)$ of the current, and the ohmic voltage is the larger fraction $1/s$ of the terminal voltage.

\subsection{Consequences}

\paragraph{Dependence on the parameters.}
The factor $(s-1)/(s+1)=1-2/(s+1)$ increases with $s$, and hence with $x$. At fixed $\eta_d$, $\nu$ and $V_0$, lowering either $I_{\mathrm{th}}$ or $R_s$ therefore raises $\eta_{\max}$. The two changes move the optimum in opposite directions: by Eq.~(\ref{eq:Iopt}), a lower $I_{\mathrm{th}}$ reduces $I_{\mathrm{opt}}$, whereas a lower $R_s$ increases it.

The voltage $V_0$ occurs both in the prefactor and in $x$. Inserting $x/V_0=1/(I_{\mathrm{th}}R_s)$ into Eq.~(\ref{eq:etamax}) collects its influence in one place,
\begin{equation}
\eta_{\max}=\frac{\eta_d\,h\nu}{q\,I_{\mathrm{th}}R_s}\,
\frac{1}{\left(1+\sqrt{1+V_0/(I_{\mathrm{th}}R_s)}\right)^2} ,
\end{equation}
which shows that $\eta_{\max}$ falls as $V_0$ rises with the other parameters fixed.

\paragraph{Limits.}
For $x\to\infty$ at fixed $V_0$, Eq.~(\ref{eq:short}) gives $\eta_{\max}\to\eta_d h\nu/(qV_0)$. For $x\to0$ one has $s\to1$, so that $I_{\mathrm{opt}}/I_{\mathrm{th}}\to2$ and $\eta_{\max}/x\to\eta_d h\nu/(4qV_0)$.

\paragraph{Operation away from the optimum.}
Let the current above threshold be $r$ times its optimum value, $w=rs$ with $r>0$. Equation~(\ref{eq:square}) then yields
\begin{equation}
\frac{\eta}{\eta_{\max}}=\frac{(1+s)^2}{g(rs)}
=\left[1+\frac{s}{(1+s)^2}\,\frac{(r-1)^2}{r}\right]^{-1} .
\label{eq:detuned}
\end{equation}
The expression $(r-1)^2/r=r+1/r-2$ is unchanged when $r$ is replaced by $1/r$. Halving and doubling the current above threshold thus cost the same efficiency.

\paragraph{Emitters in parallel.}
Consider a bar of $N$ identical emitters that share the current equally and have no common series resistance. Each has threshold current $i_{\mathrm{th}}$, resistance $r_s$ and voltage $V_0+(I/N)r_s$. Summing the optical powers gives
\begin{equation}
P=N\eta_d\frac{h\nu}{q}\left(\frac{I}{N}-i_{\mathrm{th}}\right)
=\eta_d\frac{h\nu}{q}\,(I-N i_{\mathrm{th}}) .
\end{equation}
The bar therefore obeys Eq.~(\ref{eq:premises}) with $I_{\mathrm{th}}=N i_{\mathrm{th}}$ and $R_s=r_s/N$. The product $I_{\mathrm{th}}R_s=i_{\mathrm{th}}r_s$ does not depend on $N$. Hence $x$ and $\eta_{\max}$ are those of a single emitter, while $I_{\mathrm{opt}}$ is $N$ times larger.

\subsection{Illustration: a centimetre bar at 808 nm}

Take a model centimetre bar emitting at a vacuum wavelength of 808 nm. Its assumed parameters, which refer to the whole bar, are $I_{\mathrm{th}}=$ 12 A, $R_s=$ 0.002 $\Omega$, $V_0=$ 1.6 V and $\eta_d=$ 0.85.

The photon energy divided by the elementary charge is $h\nu/q=$ 1.534 V. The ohmic voltage at threshold is $I_{\mathrm{th}}R_s=$ 0.0240 V, so that
\begin{equation}
x=\frac{V_0}{I_{\mathrm{th}}R_s}=66.7,\qquad
s=\sqrt{1+x}=8.23 .
\end{equation}
Equations~(\ref{eq:Iopt}) and (\ref{eq:premises}) give the operating point
\begin{equation}
I_{\mathrm{opt}}=110.7\ \mathrm{A},\qquad
V=1.821\ \mathrm{V},\qquad
P=128.7\ \mathrm{W} .
\end{equation}
The electrical input is $I_{\mathrm{opt}}V=$ 201.7 W, and the ratio $P/(I_{\mathrm{opt}}V)$ agrees with Eq.~(\ref{eq:etamax}):
\begin{equation}
\eta_{\max}=0.638 .
\end{equation}
The limit for $x\to\infty$ at the same $V_0$ would be $\eta_d h\nu/(qV_0)=$ 0.815. At the optimum, the threshold current is a fraction 0.108 of the drive current, and the ohmic voltage is a fraction 0.122 of the terminal voltage.

Halving the current above threshold moves the bar to 61.4 A, and doubling it moves the bar to 209 A. By Eq.~(\ref{eq:detuned}), the efficiency at either current is 0.954 times its maximum, or 0.609.